# Mean subtraction of scan lines lowers the background beside a feature

## Definitions and conventions

A scanning-probe image is recorded line by line. The probe moves quickly along $x$, records $N$ equally spaced heights, steps sideways, and records the next line. The recorded height at pixel $i$ of line $j$ is modelled as

$$z_{ij}=b_j+t_{ij}+n_{ij}.$$

Here $t_{ij}$ is the true height above a flat, level substrate, so $t=0$ on bare substrate. The offset $b_j$ is unknown, constant during one line and different from line to line. The roughness $n_{ij}$ has zero mean and standard deviation $\sigma$; it is set to zero until it matters. Heights are positive upwards.

Angle brackets denote the average over all pixels of one line, $\langle z\rangle_j=\frac1N\sum_i z_{ij}$. Mean subtraction replaces $z_{ij}$ by

$$z'_{ij}=z_{ij}-\langle z\rangle_j .$$

A flat-topped feature has $t=h$ on a fraction $f_j$ of the pixels of line $j$ and $t=0$ on the rest. A line with $f_j=0$ is called clean. The relations below contain only lengths and pure numbers, so they hold in atomic units as in any other. Numbers are given in nanometres for heights and micrometres for lateral distances.

The claim to be examined is this: "Mean subtraction only takes a constant from each line, so it removes the offsets and leaves the heights in the image unchanged."

## A counter-example

Take a flake of height $h=5.0$ nm on a flat substrate. The scan line is 10 µm long with 500 pixels, and the flake covers 3.0 µm of it, so

$$f=\frac{3.0}{10.0}=0.30 .$$

Consider one line that crosses the flake and one clean line. On the crossing line the substrate is recorded at $b_1$ and the flake at $b_1+5.0$ nm. The mean is

$$\langle z\rangle_1=0.70\,b_1+0.30\,(b_1+5.0\ \text{nm})=b_1+1.50\ \text{nm}.$$

After subtraction the two levels are

$$\text{substrate: } b_1-(b_1+1.50)=-1.50\ \text{nm},\qquad
\text{flake: } (b_1+5.0)-(b_1+1.50)=3.50\ \text{nm}.$$

On the clean line every pixel is at $b_2$, the mean is $b_2$, and the substrate ends at zero.

The same substrate now appears at two heights, 1.50 nm (15 Å) apart. In the image, a dark band runs along the scan direction on both sides of the flake, as if the flake sat in a trench. The offsets $b_1$ and $b_2$ have gone, as intended, but a new offset has been put in their place.

The height of the flake depends on where it is read. A section along the scan line gives $3.50-(-1.50)=5.00$ nm, which is correct. A section across the scan lines, from the flake to a clean line, gives $3.50-0=3.50$ nm. If the height is used to count layers with a spacing of roughly 0.33 nm, the first reading gives about 15 layers and the second about 11.

The claim fails at the words "a constant". Each line loses one constant, so differences within a line survive. The image as a whole loses a different constant on each line, and that constant depends on the feature.

## The general statement and its proof

**Statement.** After mean subtraction the substrate of line $j$ lies at $-\langle t\rangle_j$. For a flat-topped feature this is $-f_jh$, and the top lies at $(1-f_j)h$.

*Proof.* Without roughness, averaging the model over a line gives

$$\langle z\rangle_j=\frac1N\sum_i(b_j+t_{ij})=b_j+\langle t\rangle_j ,$$

because $b_j$ is the same for all pixels of the line. Therefore

$$z'_{ij}=b_j+t_{ij}-b_j-\langle t\rangle_j=t_{ij}-\langle t\rangle_j .$$

On substrate $t_{ij}=0$, which leaves $-\langle t\rangle_j$. For a flat top, $f_jN$ pixels contribute $h$ each and the others contribute nothing, so

$$\langle t\rangle_j=\frac{f_jN\,h}{N}=f_jh .$$

The substrate is at $-f_jh$ and the top at $h-f_jh=(1-f_j)h$. ∎

The covered pixels need not be adjacent: many narrow ridges depress the substrate as much as one wide block with the same total coverage. For a pit, $h<0$ and the substrate is raised.

With roughness, $z'_{ij}$ gains the term $n_{ij}-\langle n\rangle_j$. Its expected value is zero, so the statement then holds for the expected levels.

The substrate levels of two lines differ by

$$(-f_jh)-(-f_kh)=-(f_j-f_k)h .$$

The damage is therefore a matter of *unequal* coverage. If a ridge crosses every line with the same $f$, all substrate levels are shifted by the same $-fh$. That is a change of the zero of height for the whole image, and no height difference is affected.

For a rounded feature the mean height replaces $h$. A parabolic cap with peak $H$ and half-width $a$ has $t=H(1-u^2/a^2)$, where $u$ is the distance from its centre. Its mean height over its own width is

$$\frac1{2a}\int_{-a}^{a}H\Bigl(1-\frac{u^2}{a^2}\Bigr)du
=\frac{H}{2a}\Bigl(2a-\frac{2a}{3}\Bigr)=\frac{2H}{3}.$$

The depression is $2fH/3$. With $H=5.0$ nm and $f=0.30$ it is 1.00 nm, against 1.50 nm for the flat top.

## The height read from a whole image

One way to reduce an image to one height is to average all feature pixels, average all substrate pixels, and subtract. Let an overbar denote the average over lines, and write $F=\overline{f}$ and $Q=\overline{f^2}$, with $0<F<1$.

Line $j$ contributes a number of top pixels proportional to $f_j$, each at $(1-f_j)h$. It contributes a number of substrate pixels proportional to $1-f_j$, each at $-f_jh$. The two averages are

$$T=h\,\frac{\overline{f(1-f)}}{\overline{f}}=h\,\frac{F-Q}{F},\qquad
S=-h\,\frac{\overline{(1-f)f}}{\overline{1-f}}=-h\,\frac{F-Q}{1-F}.$$

Their difference is the apparent height,

$$h_{\rm app}=T-S=h(F-Q)\Bigl[\frac1F+\frac1{1-F}\Bigr]=h\,\frac{F-Q}{F(1-F)} .$$

The variance of the coverage is $\operatorname{Var}f=Q-F^2$, so $F-Q=F(1-F)-\operatorname{Var}f$ and

$$h_{\rm app}=h\left[1-\frac{\operatorname{Var}f}{F(1-F)}\right].$$

Three cases show what this means.

- If all lines have equal coverage, $\operatorname{Var}f=0$ and the height is correct.
- If a rectangular feature covers a fraction $f$ of each line in a fraction $q$ of the lines, then $F=qf$, $Q=qf^2$ and $\operatorname{Var}f=q(1-q)f^2$. The relative loss of height is $f(1-q)/(1-qf)$. For $q\to0$ it tends to $f$, which is the reading $(1-f)h$ against clean lines.
- If every line is either fully covered or clean, then $f^2=f$ on each line, $Q=F$, and $h_{\rm app}=0$. A step whose edge runs parallel to the scan lines is erased completely.

As a numerical case, take a triangular flake of height 5.0 nm in an image of 200 lines. It crosses 100 of them, with coverage growing steadily up to 0.60. Then $F=0.1515$ and $\operatorname{Var}f=0.0380$, so

$$h_{\rm app}=5.0\left[1-\frac{0.0380}{0.1515\times0.8485}\right]\text{nm}=3.52\ \text{nm}.$$

A simulated image of this flake, with roughness $\sigma=0.2$ nm and offsets that wander by a random step of about 1 nm per line, also gives 3.52 nm after mean subtraction.

## Why a straight-line fit does not help

One may hope that subtracting a fitted straight line, instead of a mean, removes the fault. Measure $x$ from the middle of the line, so that $\langle x\rangle=0$, and minimise $\sum_i(z_i-\alpha-sx_i)^2$. Setting the derivatives with respect to $\alpha$ and $s$ to zero gives

$$\alpha=\langle z\rangle=b+fh,\qquad s=\frac{\langle xz\rangle}{\langle x^2\rangle}.$$

The offset drops out of $\langle xz\rangle$ because $\langle x\rangle=0$. The feature contributes $h$ times the sum of $x$ over its pixels. If its centre is at $x=c$, that sum is $fNc$, so $\langle xz\rangle=fhc$.

For pixel spacing $d$, the mean square position follows from the sums of $i$ and $i^2$:

$$\langle x^2\rangle=d^2\Bigl[\frac{(N+1)(2N+1)}{6}-\frac{(N+1)^2}{4}\Bigr]=\frac{d^2(N^2-1)}{12}.$$

The substrate after subtraction is

$$b-\alpha-sx=-fh-sx,\qquad s=\frac{fhc}{\langle x^2\rangle}.$$

The depression $fh$ is still there, and an off-centre feature adds a false tilt. Let the flake of the counter-example be centred at $c=1.50$ µm. With $d=0.02$ µm and $N=500$, $\langle x^2\rangle=8.33$ µm², and

$$s=\frac{0.30\times5.0\times1.50}{8.33}=0.270\ \text{nm/µm}.$$

The substrate then runs from $-0.15$ nm at the left end to $-2.85$ nm at the right end. Beside the flake's right edge, at $x=3.0$ µm, it is at $-2.31$ nm. The error there is about 1.5 times that of plain mean subtraction, and at the right end it is 1.9 times.

## The median: a partial remedy

The median of a line is the middle value when its heights are sorted. Without roughness the line has two values, $b$ and $b+h$. For a raised feature with $f<1/2$, more than half the pixels are at $b$, the median is $b$, and the substrate ends correctly at zero. For $f>1/2$ the median is $b+h$: the top ends at zero and the substrate at $-h$. With $h=5.0$ nm and $f=0.60$ the substrate is at $-5.00$ nm, which is worse than the $-3.0$ nm left by the mean.

Roughness leaves a small error even for $f<1/2$. Let it be Gaussian with $\sigma\ll h$, and let $f$ be not too close to $1/2$. Practically all feature pixels then lie above the median $m$, so the half below it must come from the substrate:

$$(1-f)\,\Phi\!\left(\frac{m-b}{\sigma}\right)=\frac12
\quad\Rightarrow\quad
m-b=\sigma\,\Phi^{-1}\!\left(\frac1{2(1-f)}\right),$$

where $\Phi$ is the cumulative normal distribution. This holds for many pixels per line. The substrate ends at $-(m-b)$. For $\sigma=0.2$ nm and $f=0.30$ the argument is 0.714 and the level is $-0.113$ nm, some thirteen times smaller than the shift left by the mean.

For small $f$ the argument is close to $\frac12+\frac f2$. The slope of $\Phi^{-1}$ at $\frac12$ is $\sqrt{2\pi}$, the inverse of the normal density at zero. The shift is then about $\frac{\sqrt{2\pi}}2f\sigma\approx1.25f\sigma$. The median has in effect replaced $h$ by a length of the order of the roughness. As $f\to1/2$ the argument tends to 1 and the formula diverges; there the assumption that no feature pixel lies below the median has failed.

## The cure: average substrate pixels only

The offset should be estimated where $t=0$. Averaging over the $N(1-f_j)$ substrate pixels of line $j$ gives

$$\hat b_j=b_j+\frac1{N(1-f_j)}\sum_{i\,\in\,\text{substrate}}n_{ij}.$$

The feature height does not appear. If the roughness is uncorrelated from pixel to pixel, variances add, and the standard error of $\hat b_j$ is

$$\frac{\sqrt{N(1-f_j)\,\sigma^2}}{N(1-f_j)}=\frac{\sigma}{\sqrt{N(1-f_j)}} .$$

If the lines are also tilted, a straight line can be fitted to the substrate pixels alone. Without roughness those pixels lie on the line $b+gx$, so least squares returns $b$ and the tilt $g$, provided there are at least two of them.

The method needs a mask that tells feature from substrate. For a raised, flat-topped feature the faulty image can supply it; the low rim of a rounded feature would be taken for substrate. After plain mean subtraction, substrate lies at $-f_jh\le0$, and tops lie at $(1-f_j)h\ge(1-f_{\max})h$, where $f_{\max}$ is the largest coverage. A single threshold between 0 and $(1-f_{\max})h$ separates the two, if the lines are level and that gap is many times $\sigma$. A tilt or bow spreads both levels, and the threshold fails when the spread is comparable with the gap. If the tilt or bow is the same on every line, the average of many clean lines shows it after mean subtraction, and this average can be subtracted from all lines before the threshold is applied. A single clean line would add its own roughness to every other line.

For the triangular flake the gap is $(1-0.60)\times5.0=2.00$ nm. A threshold at 1.00 nm is $5\sigma$ from the nearest level on either side. In the simulated image it misplaces none of the 100 000 pixels, and the second pass gives a height of 5.00 nm.

The offsets themselves show the gain. With plain means the error on line $j$ is $f_jh$, apart from roughness, and its root mean square over the lines is

$$h\sqrt{Q}=h\sqrt{\operatorname{Var}f+F^2}=5.0\sqrt{0.0380+0.0230}\ \text{nm}=1.23\ \text{nm},$$

as found in the simulation. With masked means it is 0.010 nm, in agreement with the standard error above.

Two conditions limit the cure. If a fraction $\varepsilon$ of the pixels taken for substrate really lies on the feature, the estimate becomes $b_j+\varepsilon h$ and a depression $\varepsilon h$ returns. And a fully covered line has no substrate pixels: it records only the sum $b_j+h$, from which $h$ cannot be separated without other information. A wider scan, or one turned so that each line meets bare substrate, supplies what is missing.

## The model beside a real flake

The numbers are rough typical values for a thin flake of hexagonal boron nitride on oxidised silicon, where height is used to count layers. The wandering offset of 1 nm per line is a deliberately large choice. The assumption most seriously broken is that the probe reports the true height on both materials. Tip–surface forces differ between flake and substrate, and a false height of 0.5 nm is taken here as a rough size. It changes the depression by $0.30\times0.5=0.15$ nm, or 10 % of 1.50 nm. It also changes the step itself by 0.5 nm, about one and a half layers, and no levelling method removes that.

The other effects considered are smaller. A spherical tip of radius $R=10$ nm, larger than $h$, touches a vertical edge before its apex arrives. At distance $u$ outside the edge the apex is at height $h-R+\sqrt{R^2-u^2}$, which falls to zero at $w=\sqrt{2Rh-h^2}=8.7$ nm. Since $\sqrt{R^2-w^2}=R-h$, the area added at each edge is

$$A=\int_0^w\!\bigl(h-R+\sqrt{R^2-u^2}\bigr)du=\tfrac12\Bigl[R^2\arcsin\frac wR-w(R-h)\Bigr]\approx31\ \text{nm}^2 .$$

Two edges on a line of $10^4$ nm lower the substrate by a further $2A/10^4\ \text{nm}\approx0.006$ nm, averaged over the positions of the edges relative to the pixels. Because the pixels are 20 nm apart, a single line can show anything from 0 to 0.01 nm if the flake is exactly 150 pixels wide, and up to 0.02 nm if it is slightly narrower.

For rough input values, the remaining contributions are:

- a height-scale error of 2 %: 0.030 nm;
- an error of one pixel in the flake width: $h/N=0.010$ nm;
- drift of 2 nm per minute during a line lasting 1 s: 0.033 nm from end to end;
- roughness with an exponential correlation length of 50 nm: a scatter of 0.020 nm in the line mean, instead of 0.009 nm for uncorrelated pixels.

A fixed tilt or bow $g(x)$, the same on every line, adds $g(x)-\langle g\rangle$ to each levelled line. It cancels when two lines are compared at the same $x$, so the difference $-(f_j-f_k)h$ between their substrate levels is unaffected. The values used here are collected in the numerical output.

## Computed values

```
flake height h: 5.0 nm
line length: 10.0 um, pixels: 500
flake width: 3.0 um, fraction f: 0.30
flake centre from mid-line: 1.50 um
roughness sigma: 0.2 nm
layer spacing (rough): 0.33 nm
substrate after mean subtraction: -1.50 nm
same, converted: -15.0 angstrom
flake top after mean subtraction: 3.50 nm
step within the line: 5.00 nm
layers, true height: 15.2
layers, read against clean line: 10.6
parabolic cap, same peak, substrate: -1.00 nm
all-pixel line fit, false slope: 0.270 nm/um
line fit, substrate at left end: -0.15 nm
line fit, substrate at right end: -2.85 nm
median, no noise, f=0.3: 0.00 nm
median, no noise, f=0.6: -5.00 nm
median with noise, simulated: -0.113 nm
median with noise, formula: -0.113 nm
image: 200 lines, crossing flake: 100
triangle, largest f: 0.60
triangle, mean F: 0.1515
triangle, variance of f: 0.0380
image height, mean-flattened: 3.52 nm
image height, formula: 3.52 nm
image height, equal f on all lines: 5.00 nm
smallest top level (1-fmax)h: 2.00 nm
mask threshold: 1.00 nm
wrongly masked pixels: 0 of 100000
image height, masked cure: 5.00 nm
rms offset error, plain mean: 1.23 nm
rms offset error, masked mean: 0.0101 nm
rms offset error, formula: 0.0101 nm
Neglected effects (rough inputs), on substrate level:
tip radius 10 nm, reach 8.7 nm: 0.0061 nm
roughness, correlation 50 nm: 0.020 nm
drift 2 nm/min, line 1 s: 0.033 nm
height scale error 2%: 0.030 nm
one-pixel width error: 0.010 nm
force offset 0.5 nm on flake: 0.150 nm
largest of these / depression: 0.10
```
